# Zeeman Splitting and the Frequencies Seen in Quantum Oscillations

Suppose a band calculation in an applied field has given two Fermi-surface cross-sections, one for each spin, and they are to be compared with a measured spectrum of quantum oscillations. One must decide what to put in the table: the two areas converted to frequencies at the field of the measurement, or some other quantity built from them. The choice can change the number of predicted peaks, and it can even reverse their order.

## The belief and its appeal

The belief runs as follows. A magnetic field lowers the energy of one spin and raises that of the other. In an electron pocket at a common chemical potential, the favoured spin then fills a larger orbit in momentum space and the other a smaller one. Oscillation frequency is proportional to orbit area. Two areas should therefore give two peaks, whose separation measures the Zeeman splitting.

The statements about the energies and the orbits are true, and so is the proportionality between area and frequency when the area does not depend on field. The fault lies in the last step. A frequency is found by sweeping the field, and the areas change during the sweep. A Fourier transform responds to the rate at which a phase advances, not to the area at one moment.

## What a sweep in inverse field measures

Let $B$ be the field component normal to the orbit, and let $s=+1$ label the spin with the larger orbit and $s=-1$ the other. If $A_s(B)$ is the extremal orbit area at the chemical potential, define the instantaneous frequency

$$F_s(B)=\frac{\hbar A_s(B)}{2\pi e}.$$

For an ordinary band, without a Berry phase or an orbital magnetic moment, the semiclassical quantization of closed orbits says that Landau level $N$ of spin $s$ meets the chemical potential when

$$\frac{F_s(B)}{B}=N+\frac12 .$$

A constant Berry phase would replace the $\frac12$ by another constant, which does not affect the frequency. Each crossing repeats the same feature in the density of states, so the fundamental oscillation has the phase $2\pi F_s(B)/B$ plus a constant. I assume that no magnetic breakdown joins the orbits, that both spins are occupied, and that $F_s$ varies smoothly on the scale of one oscillation.

The data are transformed in the variable $x=1/B$. The local frequency $f_s$ is the number of cycles per unit $x$:

$$f_s=\frac{d}{dx}\left(xF_s\right)=F_s+x\frac{dF_s}{dB}\frac{dB}{dx}.$$

Since $B=1/x$, we have $dB/dx=-1/x^2=-B^2$, and $x(-B^2)=-B$. Hence

$$f_s=F_s-B\frac{dF_s}{dB}.$$

This has a simple geometrical meaning. Draw the tangent to the curve $F_s(B)$ at the field of the measurement and follow it back to $B=0$. The intercept is the observed frequency, which is why the operation is called back-projection.

Its action on a power of the field shows what survives:

$$c_kB^k-B\,\frac{d}{dB}\left(c_kB^k\right)=(1-k)\,c_kB^k .$$

A constant passes unchanged. A linear term disappears. A quadratic term changes sign, and a cubic term changes sign and doubles.

Now let $D(B)=F_+(B)-F_-(B)$. The difference between the observed frequencies is

$$f_+-f_-=D-B\frac{dD}{dB}=-B^2\frac{d}{dB}\left(\frac{D}{B}\right).$$

The last form follows from $d(D/B)/dB=D'/B-D/B^2$. The two frequencies coincide throughout a field range if and only if $D/B$ is constant there, that is, if the splitting is proportional to $B$.

This also corrects the tempting counter-slogan that only a nonlinear field dependence can split a peak. Take $F_s=F_0+s(M+aB)$, as for an exchange splitting that is already present at zero field. Each $F_s$ is a straight line, yet $f_s=F_0+sM$, and there are two frequencies. Conversely, a nonlinear term common to both spins cancels in $D$: it moves the peak without splitting it. The criterion is proportionality of the difference, not linearity of the curves.

## Where the linear Zeeman effect goes

For a parabolic two-dimensional band, let $m$ be the band mass in units of the free-electron mass $m_0$, and let $E$ be the kinetic energy at the Fermi surface. The orbit is a circle, so

$$A=\pi k^2=\frac{2\pi m m_0E}{\hbar^2},\qquad F=\frac{\hbar A}{2\pi e}=\frac{m m_0E}{\hbar e}=\frac{mE}{2\mu_B},$$

where $\mu_B=e\hbar/2m_0$. A total field $B_{\rm tot}$ gives spin $s$ the kinetic energy $E_F+s g\mu_BB_{\rm tot}/2$. Therefore

$$F_s=F_0+s\,\frac{gm}{4}B_{\rm tot},\qquad F_0=\frac{mE_F}{2\mu_B}.$$

The orbit responds to the normal component $B$, whereas the spin responds to the total field. If the sample is held at a fixed tilt $\theta$, then $B_{\rm tot}=B/\cos\theta$, and

$$\frac{2\pi F_s}{B}=\frac{2\pi F_0}{B}+s\,\frac{\pi gm}{2\cos\theta}.$$

The Zeeman term has become a constant phase. With a common phase offset $\varphi$ and equal amplitudes, the identity $\cos(u+v)+\cos(u-v)=2\cos u\cos v$ gives

$$\sum_{s=\pm1}\cos\left(\frac{2\pi F_s}{B}-\varphi\right)=2\cos\left(\frac{\pi gm}{2\cos\theta}\right)\cos\left(\frac{2\pi F_0}{B}-\varphi\right).$$

There is one frequency, $F_0$. The splitting is not lost: it sits in the amplitude, through the first cosine, known as the spin factor. At certain angles this factor vanishes, because the two spins oscillate in antiphase. Such a spin zero removes the fundamental. The second harmonic has twice the phase difference, so its factor is $\cos[\pi gm/\cos\theta]$, which equals $-1$ at a spin zero. What remains near $2F_0$ is a harmonic, not one member of a split pair.

One may worry that a real layer holds its density fixed rather than its chemical potential. The density of states of a parabolic two-dimensional band is independent of energy, so the average population gained by one spin equals that lost by the other, and the average chemical potential does not move. It does oscillate. At fixed tilt, however, the ratio of the Zeeman energy to the Landau spacing is constant. When $F_0/B$ grows by one, each spin fills one more level and the arrangement of levels around the chemical potential repeats. Apart from the slow change of level broadening, the whole signal still has the period $1/F_0$ in $1/B$.

## The same Zeeman energy, with two peaks

Now hold an in-plane field $B_p$ fixed and sweep only the normal component. Then $B_{\rm tot}=\sqrt{B^2+B_p^2}$, with $dB_{\rm tot}/dB=B/B_{\rm tot}$. Back-projection gives

$$B_{\rm tot}-B\frac{dB_{\rm tot}}{dB}=\frac{B_{\rm tot}^2-B^2}{B_{\rm tot}}=\frac{B_p^2}{B_{\rm tot}},$$

and hence

$$f_+-f_-=\frac{gm}{2}\,\frac{B_p^2}{\sqrt{B^2+B_p^2}}.$$

For $B\ll B_p$ the difference tends to $gmB_p/2$: the Zeeman energy is nearly constant during the sweep and acts like a zero-field splitting. For $B\gg B_p$ it falls as $gmB_p^2/(2B)$, since the total field becomes nearly proportional to $B$.

A silicon quantum well lets the two sweeps be compared at almost equal Zeeman energy. Take a density of $6.0\times10^{11}$ cm$^{-2}$, $m=0.19$, $g=2$ and two valleys. Each spin and valley holds one electron per flux quantum $h/e$ in a filled level, so the zero-field frequency is $F_0=hn/(4e)=6.204$ T, and the Fermi energy is 3.780 meV.

In the first sweep $\cos\theta=0.05$, an angle of 87.13 degrees. In the second, $B_p=10$ T. At $B=0.5$ T the total field is $0.5/0.05=10$ T in the first case and $\sqrt{0.5^2+10^2}\approx10.01$ T in the second. The Zeeman energies are 1.158 and 1.159 meV. With $gm/2=0.19$, the instantaneous differences $F_+-F_-$ are 1.900 and 1.902 T. Anyone who converts areas directly to frequencies must predict the same doublet for both.

The derivation predicts otherwise. At fixed tilt there should be one peak at 6.204 T. At fixed in-plane field the splitting should be

$$0.19\times\frac{10^2}{10.01}\ {\rm T}\approx1.90\ {\rm T},$$

with peaks at 5.255 and 7.152 T.

These predictions were tested by summing broadened Landau levels directly. The chemical potential was solved for at fixed density, and the density of states at that energy was Fourier transformed for $B$ between 0.25 and 0.8 T. This density of states stands in for the resistance oscillation. The known damping $\exp[-\pi/(\mu_qB)]$, with quantum mobility $\mu_q=3\times10^4$ cm$^2$/Vs, was divided out. Peaks were sought between 3 and 10 T, which excludes the harmonics near $2F_0$, and were counted if they exceeded 30 % of the highest one. The result was one peak at 6.20 T for fixed tilt, and two at 5.25 and 7.15 T for fixed in-plane field.

The single peak does not mean that the spins have equal orbits. Semiclassically, an area $A_s$ holds the density $n_s=g_vA_s/(4\pi^2)$, where $g_v$ is the number of valleys. Substituting $A_s=2\pi eF_s/\hbar$ gives

$$n_s=\frac{g_veF_s}{h}.$$

At fixed tilt and $B=0.5$ T, the filled levels were counted and converted back to frequencies by this relation. They gave 7.143 and 5.264 T, against the smooth values $6.204\pm0.950$ T. The small discrepancy lies within the 0.05 T allowed for the oscillating part of the populations. Two unequal populations are present, and the spectrum shows one peak at neither of their frequencies. When $F_s$ depends on field, peak positions cannot in general be read as the carrier densities of the separate spins.

The amplitude carries information about the splitting, although a single value does not fix it, because the cosine is periodic and even. The spin factor at this tilt is $\cos(0.19\pi/0.05)=\cos(3.8\pi)=0.809$, and projection of the level sum, at fixed chemical potential, gave the same value. At 86.89 degrees $gm/(2\cos\theta)=3.5$, and the projected fundamental vanished to the printed precision.

## A case that separates the two readings

With $B_p=10$ T, $F_s$ barely changes over the window, so $F_s$ and $f_s$ nearly agree. That sweep shows that two peaks can occur, but it does not discriminate sharply between the two ways of placing them. An in-plane field of 1 T, comparable with $B$, does.

The fields at which successive levels met a fixed chemical potential were found by solving for the crossings. The inverse of their spacing in $1/B$ is the observed local frequency. For the larger orbit near $B=0.905$ T, $B_{\rm tot}=1.349$ T. The two candidates are

$$F_+=6.204+0.095\times1.349\approx6.332\ {\rm T},$$

$$f_+=6.204+0.095\times\frac{1}{1.349}\approx6.274\ {\rm T}.$$

The crossings gave 6.274 T. For the smaller orbit near 0.868 T they gave 6.132 T, in agreement with back-projection, whereas $F_-$ itself is 6.078 T.

## When the larger orbit has the lower frequency

A stronger nonlinearity makes the distinction plain. Consider the round model

$$F_s=F_0+saB+bB^2+scB^3,$$

with $F_0=5000$ T, $a=30$, $b=0.5$ T$^{-1}$ and $c=0.1$ T$^{-2}$. Applying the rule for powers term by term,

$$f_s=F_0-bB^2-2scB^3 .$$

At $B=10$ T the instantaneous frequencies are

$$F_+=5000+300+50+100=5450\ {\rm T},$$

$$F_-=5000-300+50-100=4650\ {\rm T},$$

whereas the observed ones should be

$$f_+=5000-50-200=4750\ {\rm T},$$

$$f_-=5000-50+200=5150\ {\rm T}.$$

The larger orbit appears at the lower frequency. Its area grows so fast with field that its phase $2\pi F_+/B$ advances slowly as $1/B$ increases.

Fourier transforms of the two added oscillations, over a window around 10 T, show the role of each term. With the linear term alone there is one peak at 5000 T, although the instantaneous frequencies differ by 600 T. Adding the common quadratic term moves this peak to 4950 T without splitting it. Adding the cubic term gives peaks at 4748 and 5150 T. The frequencies drift within the window, so agreement to 20 T was required of these last two.

The result also limits what can be inferred from data. A resolved doublet gives two tangent intercepts, but not which spin belongs to which peak. Since $D=(f_+-f_-)+B\,dD/dB$, the splitting of the areas at the measuring field also requires that assignment and the slope $dD/dB$. A term in $D$ proportional to $B$ changes the slope but leaves the peak positions unchanged, so they cannot supply it.

## A doublet that the window makes

Unequal local frequencies are not yet resolved peaks. If the record has length $L$ in $1/B$, the $\sin^2$ window used here gives a single oscillation a spectral peak whose amplitude falls to half at a distance $1/L$ from its centre. For the silicon well $1/L=0.364$ T, so the full width is 0.73 T. The splitting of 1.90 T is well clear of it.

For $B_p=1$ T the true splitting at $B=0.5$ T is only 0.170 T, and one would expect a single peak. The spectrum nevertheless showed two, separated by 0.64 T. The reason is a beat node. The sum of the two spins is an oscillation at $F_0$ multiplied by

$$\cos\left(\frac{\pi gm}{2}\frac{B_{\rm tot}}{B}\right)=\cos\left(0.19\pi\sqrt{1+B_p^2x^2}\right).$$

This vanishes first when the square root equals $1/(2\times0.19)=2.63$, which for $B_p=1$ T means $x=2.43$ T$^{-1}$, or $B=0.41$ T. The window runs from $x=1.25$ to $4$ T$^{-1}$, so the node lies near its centre.

Close to the node $x_n$ the envelope is proportional to $x-x_n$. At the frequency $F_0$ the transform then contains the integral of $(x-x_n)$ times the window function. The positive and negative parts partly cancel, and the spectrum has a dip at $F_0$ with a maximum on each side, at a distance of order $1/L$. As long as the node stays near the centre of the window, the apparent separation is set by the length of the record. A practical guard is to change the window. With the node kept at the centre, the separation scales with $1/L$; when the window is moved so that the node lies well off centre, the separation shrinks or the doublet merges into one peak. A separation that behaves in this way is not a property of the Fermi surface.

## The silicon well as a real device

The density, mobility and well width of 6 nm are rough typical values for a well of the Si/SiGe type, and 0.05 K is a dilution-refrigerator temperature. The tilt is extreme: its window ends at a total field of $0.8/0.05=16$ T. The second sweep needs independent control of two field components. The assumption that moves the numbers most, among those estimated, is that of independent electrons. The interaction parameter is $r_s=2.24$, so interactions are not weak. A rough trial enhancement of $gm$ by 1.5 raises the in-plane splitting from 1.90 to 2.85 T. At fixed tilt the same enhancement changes the spin factor but leaves one peak, provided that the enhancement does not itself vary with field.

Two other neglected effects are smaller for these parameters. Thermal damping at 0.25 T is a factor of 0.950. The in-plane field squeezes the orbital motion and, in a well with hard walls, raises the density-of-states mass by 0.32 % at 10 T and 0.82 % at 16 T. Since this makes the splitting at fixed tilt slightly nonlinear, it produces a false splitting of $-0.012$ T at $B=0.5$ T and $-0.050$ T at 0.8 T. Both are far below the spectral width. The barriers of a real well are finite, so the electron state spreads into them and the mass change and false splitting are larger than these hard-wall values: nearly twice as large for a barrier of 0.18 eV, still far below the spectral width. A strong electric field across the well narrows the state and brings them back toward the hard-wall values. Disorder is a practical limit: the damping factor at 0.25 T is $\exp(-\pi/0.75)\approx0.015$, so noise may shorten the usable record.

Valley splitting deserves separate attention because part of it can survive at zero field. A part proportional to $B$, as often reported for Si/SiGe wells, is removed by back-projection like the Zeeman term at fixed tilt and changes only the amplitude. A constant splitting $\Delta_v$ gives a frequency difference $m\Delta_v/(2\mu_B)$, which is 0.082 T for a rough value of 0.05 meV. The corresponding beat factor $\cos(\pi\,\delta f/B)$ first vanishes at $B=2\,\delta f=0.164$ T, below the window. A valley splitting twice as large would put the node near 0.33 T, inside the window and not far from its centre in $1/B$, and could produce a window-made doublet even at fixed tilt.

## Where back-projection stops

The formula assumes that $F_s$ is smooth over one period. At a sudden magnetic transition the tangent has no useful meaning, and the phase must be followed through the jump. Magnetic breakdown adds orbits that are not described by a single $F_s$. Oscillations of the chemical potential can also add combination frequencies when the two spins have different $f_s$.

Full spin polarization ends the linear law as well. In the parabolic layer at fixed density, the smaller orbit disappears when $gmB_{\rm tot}/4=F_0$, or $B_{\rm tot}\approx65$ T for the bare parameters above. At such fields the mass increase caused by the in-plane component is no longer small; with the field mostly in the plane it lowers this value to about 59 T in the hard-wall well. Beyond that field all carriers have one spin, and the relation between population and area gives $F_+=2F_0$, independent of field. Back-projection then leaves it unchanged, and the frequency is twice its low-field value.

For the table of predicted frequencies, the areas should therefore in general be calculated at several fields along the path of the actual sweep, with the tilt or the in-plane component held as in the measurement. The entry for each spin is $F_s-B\,dF_s/dB$. The areas at the measuring field alone, however accurate, do not determine it. Where $F_s$ is linear in $B$ all the way from zero field, as in the parabolic layer at fixed tilt, the zero-field area is enough. The numerical output below gives the values for both sweeps and for the round model.

## Calculated quantities

```
SILICON WELL, rough typical inputs
density 6.0e+11 cm^-2, mass 0.19, g 2.0, valleys 2
quantum mobility 30000 cm2/Vs, width 6 nm, temperature 0.05 K
window in B: 0.25 to 0.8 T; 1/(length in 1/B) = 0.364 T
Fermi energy 3.780 meV, common frequency F0 6.204 T
tilt: cos = 0.05, angle 87.13 deg
Zeeman energy at B = 0.5 T, fixed tilt: 1.158 meV
Zeeman energy at B = 0.5 T, in-plane 10 T: 1.159 meV
instantaneous F difference, fixed tilt: 1.900 T
instantaneous F difference, fixed in-plane: 1.902 T
F from counted populations, fixed tilt: 7.143, 5.264 T
spectrum peaks, fixed tilt (T): [6.2]
spectrum peaks, fixed in-plane (T): [5.25 7.15]
predicted in-plane peaks: 5.255, 7.152 T; splitting 1.898 T
spin factor at this tilt: level sum 0.8090, formula 0.8090
spin zero at 86.89 deg: level sum -0.0000
LEVEL CROSSINGS, in-plane field 1 T
spin +1, B 0.905 T: seen 6.2739, back-projection 6.2740, F itself 6.3316 T
spin -1, B 0.868 T: seen 6.1318, back-projection 6.1318, F itself 6.0777 T
window doublet at 1 T in-plane: apparent 0.64 T, true 0.170 T
ROUND MODEL at B = 10 T
F0 5000 T, a 30.0, b 0.5 1/T, c 0.1 1/T^2
spin +1: F 5450 T, predicted f 4750 T
spin -1: F 4650 T, predicted f 5150 T
peaks, linear term only (T): [5000.]
peaks, linear + common quadratic (T): [4950.]
peaks, all terms (T): [4748. 5150.]
NEGLECTED EFFECTS in the silicon well
thermal factor at 0.25 T: 0.950
density-of-states mass change at 10 T in-plane: 0.32 %
density-of-states mass change at 16 T in-plane: 0.82 %
false splitting at fixed tilt, B = 0.5 T: -0.012 T
false splitting at fixed tilt, B = 0.8 T: -0.050 T
valley splitting 0.05 meV: frequency difference 0.082 T, first beat node at B = 0.164 T
interaction parameter r_s 2.24
in-plane splitting if g*m is enhanced 1.5 times: 2.85 T
```
